# Adiabatic hot-spot radius in a hafnia capacitor, with first corrections

## Definitions and conventions

A hafnia film of thickness $d=10$ nm lies between two electrodes. At breakdown the capacitor discharges through a small spot and heats it. The spot is modelled as a cylinder of radius $r$ that spans the film. The symbols are:

- $W=21$ pJ, the stored electrical energy that is released;
- $T_1=300$ K and $T_2=3000$ K, the initial and final temperatures, with $\Delta T=T_2-T_1=2700$ K;
- $\rho_m=10$ g/cm³, a rough film density, and $M=210.5$ g/mol, the molar mass of HfO₂;
- $c$, the heat capacity per volume, and $R$, the gas constant.

The final temperature is roughly the melting point of hafnia. The leading estimate stops at that temperature with the film still solid, so latent heat is not included. It assumes that all of $W$ reaches the cylinder, that no heat leaves it, and that the driver adds nothing.

## Where 21 pJ comes from

Take a round capacitor of area $A=100$ µm² and relative permittivity $\varepsilon_r=30$. Its capacitance is $C=\varepsilon_0\varepsilon_rA/d=2.656$ pF. From $W=CV^2/2$,
$$V=\sqrt{\frac{2W}{C}}=\sqrt{\frac{2\times21\ \text{pJ}}{2.656\ \text{pF}}}=3.98\ \text{V},$$
which is a field of 3.98 MV/cm.

The resistance of the spot may change during the discharge without changing the total heat. If the spot carries the whole resistance $R_s(t)$, then $dV/dt=-V/(R_sC)$, and the heat released in $dt$ is
$$\frac{V^2}{R_s}\,dt=-CV\,dV .$$
Integration from $V$ down to zero gives $CV^2/2$ for any history $R_s(t)$.

A ferroelectric needs one more distinction. When the plates are shorted, the remanent polarization stays. The energy released per volume is $\int E\,dD$ along the return branch, taken from zero field to the starting field. Model the switching part of that branch by $P=P_s\tanh[(E+E_c)/w]$. Integration by parts, with the far end taken as saturated, gives
$$\int_0^\infty E\,dP=\int_0^\infty(P_s-P)\,dE=P_sw\ln\!\left(1+e^{-2E_c/w}\right),$$
because $1-\tanh x=2e^{-2x}/(1+e^{-2x})$ is the derivative of $-\ln(1+e^{-2x})$. For $P_s=20$ µC/cm², $E_c=1$ MV/cm and $w=0.7$ MV/cm this is 0.78 J/cm³. The linear part stores $W/(Ad)=21$ J/cm³, so the addition is 3.7% of it. If it were added to the 21 pJ, the radius would grow by about 1.8%.

The hysteresis loss is a different quantity. The two branches are shifted by $2E_c$ along the field axis and have height $2P_s$, so a saturated loop encloses $4P_sE_c=80$ J/cm³. This exceeds the stored energy density, but it has been spent as heat over the whole area during switching. Without heat loss, one cycle would warm the film by about 23 K if the classical heat capacity derived below is used. Near 300 K the lattice is not yet classical, and the Einstein modes introduced later give about 28 K. It is not available to the spot at breakdown.

## Leading order: classical lattice, no loss

One formula unit has three atoms, hence nine vibrational modes. In the classical limit each mode holds $k_BT$, so the molar heat capacity is $9R=74.8$ J/(mol K). Per volume,
$$c=\frac{9R\rho_m}{M}=\frac{74.8\times10}{210.5}=3.55\ \text{J/(cm}^3\,\text{K)} .$$
The energy balance for the cylinder is
$$W=\pi r_0^2\,d\,c\,\Delta T,\qquad r_0=\sqrt{\frac{W}{\pi d\,c\,\Delta T}} .$$
The heat needed per volume is $c\Delta T=9.6\times10^3$ J/cm³ $=9.6\times10^9$ J/m³. Therefore
$$r_0=\sqrt{\frac{21\times10^{-12}}{\pi\times10^{-8}\times9.6\times10^{9}}}\ \text{m}=0.264\ \text{µm}\quad(264\ \text{nm}),$$
or 0.3 µm to one figure.

At fixed $W$ the radius varies as $d^{-1/2}$. At fixed field the dependence is different. With $u=W/(Ad)$ the stored energy density and $R_c=5.64$ µm the capacitor radius, $W=u\pi R_c^2d$, and
$$\frac{r_0}{R_c}=\sqrt{\frac{u}{c\Delta T}}=\sqrt{\frac{21}{9.6\times10^3}}=0.047 .$$
The thickness has cancelled. The spot is small compared with the capacitor because the stored energy density is small compared with the heat needed to reach the melting point.

The same balance sets a ceiling. If an area $A_h$ is hotter than $T_2$ through the full thickness at one instant, it holds at least $cd\Delta T A_h$ of heat. Hence $A_h\le\pi r_0^2$ for this $c$, provided that $W$ is the sole source of heat. Uneven heating gives less. For a Gaussian rise $T_0e^{-\varrho^2/s^2}$, where $\varrho$ is the distance from the axis, the heat is $\pi s^2dcT_0=W$, so $T_0=\Delta T\,r_0^2/s^2$. The edge of the region above the target lies at
$$\varrho_h^2=s^2\ln\frac{r_0^2}{s^2}.$$
Setting the derivative with respect to $s^2$ to zero gives $\ln(r_0^2/s^2)=1$, so the largest value is $\varrho_h=r_0/\sqrt e=0.16$ µm.

## First correction: quantum heat capacity

Replace the nine classical modes by nine Einstein modes of temperature $\theta$. Their thermal energy per mole is
$$U(T)=\frac{9R\theta}{e^{\theta/T}-1}.$$
Put $x=\theta/T$ and $y=x/2$. Since
$$\frac{x}{e^x-1}+\frac{x}{2}=y\coth y=\frac{1+y^2/2+y^4/24+\dots}{1+y^2/6+y^4/120+\dots}=1+\frac{y^2}{3}-\frac{y^4}{45}+\dots,$$
the energy is
$$U(T)=9R\left[T-\frac{\theta}{2}+\frac{\theta^2}{12T}-\frac{\theta^4}{720T^3}+\dots\right].$$
The constant $-\theta/2$ cancels in $U(T_2)-U(T_1)$. The next term contributes
$$\frac{\theta^2}{12}\left(\frac1{T_2}-\frac1{T_1}\right)=-\frac{\theta^2\Delta T}{12T_1T_2}.$$
The heat needed is thus reduced by the factor $1-\delta$, with
$$\delta=\frac{\theta^2}{12T_1T_2}.$$
The balance becomes $W=\pi r^2dc\Delta T(1-\delta)$, and expansion of $(1-\delta)^{-1/2}$ gives
$$r\simeq r_0\left(1+\frac{\theta^2}{24T_1T_2}\right).$$
The sign is positive because a quantum lattice takes up less heat than a classical one over this interval.

For a rough $\theta=500$ K,
$$\delta=\frac{500^2}{12\times300\times3000}=0.023 .$$
The enthalpy factor is 0.977 from this first correction and 0.978 from the full Einstein formula. The radius becomes 0.267 µm. At the starting temperature $\theta/T_1=1.7$ is not small; the correction is small because of the coefficient $1/12$ and the high final temperature. The next term changes the factor by about
$$\frac{\theta^4}{720\,\Delta T}\left(\frac1{T_1^3}-\frac1{T_2^3}\right)\simeq0.001,$$
which accounts for the difference between the two factors.

This is the first correction within a harmonic lattice only. The measured constant-pressure heat capacity of hafnia rises above $9R$ at high temperature, to roughly 80 J/(mol K) near 1000 K. Carried up to $T_2$, this raises the heat needed by roughly 10 to 15% and lowers the radius to about 0.25 µm, before any heat of the solid-state transitions is counted. For the real oxide this shift is larger than the quantum one and has the opposite sign.

A cold start is a second limit. For $T_1\ll\theta\ll T_2$, $U(T_1)$ is negligible and the constant no longer cancels. The enthalpy is then $9R(\Delta T-\theta/2)$ to this order, and the radius is $r_0[1+\theta/(4\Delta T)]$. The correction is now first order in $\theta$. For the same $\theta$ and $\Delta T$ it is about 5% as $T_1\to0$. At finite $T_1$ the enthalpy is closer to $9R(\Delta T+T_1-\theta/2)$, and a start at 77 K gives about 3%.

## Latent heat is not a small correction

Suppose that the whole cylinder also melts at $T_2$. As an estimate, take an entropy of fusion of $R$ per mole of atoms, hence $3R$ per mole of HfO₂. The latent heat is then $3RT_2=75$ kJ/mol, and its ratio to the classical sensible heat is
$$\Lambda=\frac{3RT_2}{9R\Delta T}=\frac{T_2}{3\Delta T}=0.37 .$$
The balance $W=\pi r^2dc\Delta T(1+\Lambda)$ gives
$$r_{\rm melt}=\frac{r_0}{\sqrt{1+\Lambda}}=\frac{0.264}{\sqrt{1.37}}=0.225\ \text{µm}.$$
This shift is much larger than the quantum correction and has the opposite sign.

## When heat loss can be treated as a correction

Let $k=1$ W/(m K) be a rough thermal conductivity, so that the diffusivity is $D=k/c=2.8\times10^{-7}$ m²/s. Hold both film faces at $T_1$. This overstates the loss, since real electrodes warm up and interfaces resist heat flow.

First let the heat arrive instantly. Near one face, at early times, the temperature rise is $\Delta T\,\mathrm{erf}[z/(2\sqrt{Dt})]$, with $z$ the depth. The flux into the face is $k\Delta T/\sqrt{\pi Dt}$. Its time integral is $2c\Delta T\sqrt{Dt/\pi}$. Two faces therefore remove the fraction
$$\eta(t)=\frac{4}{d}\sqrt{\frac{Dt}{\pi}},\qquad \sqrt{Dt}\ll d .$$
The radius for a given mean rise falls by the factor $1-\eta/2$ to first order. The loss reaches 10% after about 0.7 ps.

A real discharge takes time. Let the power fall as $e^{-t/\tau}$, and let $T_a$ be the rise that would result without loss. The temperature rise $\Theta(z,t)$ obeys
$$\frac{\partial\Theta}{\partial t}=D\frac{\partial^2\Theta}{\partial z^2}+\frac{T_a}{\tau}e^{-t/\tau}.$$
Expand the uniform source as $1=\sum_{n\ \rm odd}(4/n\pi)\sin(n\pi z/d)$. Each mode decays at the rate $\lambda_n=n^2\pi^2D/d^2$ and starts from zero. Solving its linear equation and averaging the sine, whose mean is $2/(n\pi)$, gives the mean rise divided by $T_a$:
$$f(t)=\sum_{n\ \rm odd}\frac{8}{n^2\pi^2}\,\frac{e^{-t/\tau}-e^{-\lambda_nt}}{\lambda_n\tau-1}.$$
Let $F$ be the largest value of $f$. The mean rise reaches $\Delta T$ when $FT_a=\Delta T$. Since $T_a=W/(\pi r^2dc)$, this gives $r=r_0\sqrt F$.

Numerical maximization of the sum shows that $F=0.9$ requires $\tau=0.16$ ps. This is shorter than 0.7 ps because the peak comes several decay times after the start, when the falling power has dropped to the rate of loss. Both times are formal results of the diffusion equation. The diffusion length $\sqrt{Dt}$ is then below 0.5 nm, less than a lattice constant of hafnia, and a vibration at 500 K on the temperature scale has a period of about 0.1 ps. Fourier's law is not reliable on these scales, so the times show only that the adiabatic limit would need an extremely fast discharge if the faces were held cold.

## Size of the losses in the example

Take a spot resistance $R_s=50$ ohm and electrodes of sheet resistance $R_\square=20$ ohm per square. If the capacitor discharges uniformly over its area, the current crossing radius $\varrho$ in an electrode is $I(1-\varrho^2/R_c^2)$, apart from terms of order $r_0^2/R_c^2$. Equating the dissipated power to $I^2R_{\rm el}$ gives
$$R_{\rm el}=\frac{R_\square}{2\pi}\int_{r_0}^{R_c}\left(1-\frac{\varrho^2}{R_c^2}\right)^2\frac{d\varrho}{\varrho}
\simeq\frac{R_\square}{2\pi}\left(\ln\frac{R_c}{r_0}-1+\frac14\right)=7.36\ \text{ohm}.$$
The part of each electrode that covers the spot is treated as an equipotential. If the current through the spot were uniform, that part would add $R_\square/(8\pi)=0.8$ ohm to each electrode, which is neglected here. The spot and both electrodes are in series, so the spot receives the share
$$\frac{R_s}{R_s+2R_{\rm el}}=\frac{50}{64.7}=0.773 .$$
A network of 120 concentric nodes, which does not assume uniform discharge, gives 0.774.

The voltage decays with time constant $(R_s+2R_{\rm el})C$. Power goes as voltage squared, so
$$\tau=\tfrac12(R_s+2R_{\rm el})C=\tfrac12\times64.7\times2.656\ \text{ps}=86\ \text{ps}.$$
The slowest thermal mode decays in $1/\lambda_1=36$ ps. Heat loss is therefore not a small correction here. The maximum of the full sum is $F=0.184$.

The first mode explains this value. With $s=\lambda_1\tau=86/36=2.4$, its time factor peaks at $t=\tau\ln s/(s-1)$. Substitution gives
$$F\simeq\frac{8}{\pi^2}\,s^{-s/(s-1)}\simeq0.18 .$$
With cold faces the radius becomes $0.264\sqrt{0.184}=0.11$ µm. Including the electrical share, with $R_{\rm el}$ held at its value for $r_0$, gives
$$0.264\sqrt{0.184\times0.773}=0.10\ \text{µm},$$
still without latent heat. A smaller spot has a larger electrode resistance; letting $R_{\rm el}$ and $\tau$ follow the radius lowers the result to 0.09 µm. These radii refer to the mean rise over the thickness. The mid-plane is hotter: it is at about 4300 K when the mean reaches $T_2$, if melting is ignored, and it reaches $T_2$ itself out to a radius about 1.2 times as large. Sideways diffusion is a smaller effect: $\sqrt{D\tau}=4.9$ nm. Black-body radiation at 3000 K from both faces of a spot of radius $r_0$ during $\tau$ would carry away about $8\times10^{-6}$ of $W$.

For $F=0.9$ the total resistance would have to be $2\tau/C=0.12$ ohm. The two electrodes alone have 14.7 ohm, so within this model the example cannot approach the adiabatic limit.

## Reading the estimate for a real capacitor

A thickness of 10 nm and a permittivity near 30 are typical of ferroelectric hafnia, and 4 MV/cm is a rough breakdown field. An area of 100 µm² belongs to a test structure; a memory cell is usually much smaller and stores less energy at the same field. The spot and sheet resistances are round choices, and a real spot resistance changes during breakdown. Among the losses estimated here, heat flow into cold faces is the largest. Together with electrode resistance it moves the estimate from 0.26 to about 0.1 µm. Perfect contact with cold faces is an extreme case. If each interface has a thermal conductance of $10^8$ W/(m² K), a rough value, the same model gives 0.17 µm with $R_{\rm el}$ held at its value for $r_0$, and 0.16 µm when $R_{\rm el}$ and $\tau$ follow the radius.

A connected driver acts in the other direction. A source at 3.98 V with 50 ohm in series, feeding the 50 ohm spot with electrode resistance neglected, delivers
$$\frac{V^2R_s}{(R_s+50\ \text{ohm})^2}=79\ \text{mW}$$
to the spot. It supplies another 21 pJ in 266 ps. Once the driver adds heat, the stored energy alone no longer sets a ceiling, so $r_0$ is not a strict bound. Whether the spot really grows past $r_0$ depends on heat loss. With cold faces, a steady power $P$ holds a mean rise $\Delta T$ only within the radius $\sqrt{Pd/(12\pi k\Delta T)}$, which is 88 nm for 79 mW. With an interface conductance $G=10^8$ W/(m² K), $d/(12k)$ is replaced by $d/(12k)+1/(2G)$ and the radius is about 230 nm. Both values lie below $r_0$. Thermal expansion, vaporization, chemical reduction of the oxide and the variation of $k$ with temperature are also left out. The value 0.3 µm is thus a length scale set by the stored energy, not a predicted crater radius.

Numbers in the example were calculated in double precision.
